# Spin-transfer torkance of a tunnel junction from its magnetoresistance

## Problem

A tunnel barrier separates two identical ferromagnetic layers, L and R. The unit vectors $\mathbf m_L$ and $\mathbf m_R$ give the directions of their majority-spin angular momentum, and $\theta$ is the angle between them. The conductance is $G_P=1$ mS for $\theta=0$ and $G_{AP}$ for $\theta=180^\circ$. The magnetoresistance is

$$\mathrm{TMR}=\frac{G_P-G_{AP}}{G_{AP}}=100\ \text{percent}.$$

Tunnelling is weak, elastic and spin-conserving. Julliere's picture holds: each conductance between a spin state of L and a spin state of R is a factor for L times a factor for R. Spin that enters a layer transverse to its magnetization is fully absorbed there.

Find the magnitude of the damping-like torkance on R at $\theta=90^\circ$. This is the derivative $d\tau/dV$ at zero bias of the torque component lying in the plane of $\mathbf m_L$ and $\mathbf m_R$.

## Hints

1. Label spins as majority (+) or minority (−) relative to their own layer. Write $G_P$ and $G_{AP}$ in terms of $G_{++}$, $G_{--}$ and $G_{+-}$.
2. The torque needs the difference $D=G_{++}-G_{--}$. What does factorization say about the product $G_{++}G_{--}$?
3. A nonmagnetic barrier exerts no torque on a spin. What does this imply for the spin current inside it?
4. Find the projections of that spin current on $\mathbf m_L$ and $\mathbf m_R$ by counting electrons in each layer.

## Solution

### From conductances to spin asymmetry

In the parallel state, majority electrons tunnel into majority states and minority electrons into minority states. In the antiparallel state, each tunnels into the opposite kind. Since the layers are identical, $G_{+-}=G_{-+}$, and

$$G_P=G_{++}+G_{--},\qquad G_{AP}=2G_{+-}.$$

Factorization means $G_{\sigma\sigma'}=C\,n_\sigma n_{\sigma'}$, so $G_{++}G_{--}=C^2n_+^2n_-^2=G_{+-}^2$. Therefore

$$D^2=(G_{++}+G_{--})^2-4G_{++}G_{--}=G_P^2-4G_{+-}^2=G_P^2-G_{AP}^2 .$$

Two charge measurements thus fix $|D|$. They do not fix its sign, because exchanging $n_+$ and $n_-$ leaves both conductances unchanged.

### Spin current at an angle

Two spin states with directions at an angle $\theta$ have squared overlap $\cos^2(\theta/2)$; opposite states have $\sin^2(\theta/2)$. Weak tunnelling multiplies each conductance by its overlap. The charge conductance is

$$G(\theta)=G_P\cos^2\frac{\theta}{2}+G_{AP}\sin^2\frac{\theta}{2}.$$

Let a positive $V$ drive electrons from L to R, and let $\mathbf J$ be the angular momentum they carry through the barrier per unit time. Each electron carries $\hbar/2$ along its spin, so a particle current $I/e$ carries $\hbar I/2e$. Along $\mathbf m_L$, the majority electrons of L count as positive and its minority electrons as negative:

$$\mathbf J\cdot\mathbf m_L=\frac{\hbar V}{2e}\left[(G_{++}-G_{--})\cos^2\frac{\theta}{2}+(G_{+-}-G_{-+})\sin^2\frac{\theta}{2}\right].$$

The second bracket vanishes for identical layers. Counting by the spin states of R only reverses the sign of that vanishing bracket. Hence

$$\mathbf J\cdot\mathbf m_L=\mathbf J\cdot\mathbf m_R=\frac{\hbar V}{2e}\,D\cos^2\frac{\theta}{2}.$$

Both projections belong to the same vector, because the spin current is uniform in a barrier that exerts no torque. The exchange field of each layer, in turn, leaves the spin component along its own magnetization unchanged.

There is no in-plane contribution at $V=0$. With both magnetizations in the $xz$ plane and no spin-orbit coupling or magnetic vector potential, the Hamiltonian is real, so its equilibrium density matrix is real. The currents of $x$ and $z$ spin are imaginary parts of real quantities and vanish. A $y$ component can survive; it gives a field-like torque, which the present data do not determine.

### The torque

Choose $\mathbf m_R=\hat{\mathbf z}$ and $\mathbf m_L=\sin\theta\,\hat{\mathbf x}+\cos\theta\,\hat{\mathbf z}$. Then

$$\mathbf J\cdot\mathbf m_L=J_x\sin\theta+J_z\cos\theta,\qquad J_z=\mathbf J\cdot\mathbf m_R .$$

Layer R absorbs the transverse part $J_x$, which is the damping-like torque:

$$\tau=J_x=\frac{\mathbf J\cdot\mathbf m_L-\cos\theta\,\mathbf J\cdot\mathbf m_R}{\sin\theta}
=\frac{\hbar V}{2e}\,D\,\frac{\cos^2(\theta/2)\,(1-\cos\theta)}{\sin\theta}.$$

Now $1-\cos\theta=2\sin^2(\theta/2)$, and $2\sin^2(\theta/2)\cos^2(\theta/2)=\tfrac12\sin^2\theta$. The fraction is therefore $\tfrac12\sin\theta$, and

$$\boxed{\left|\frac{d\tau}{dV}\right|=\frac{\hbar}{4e}\sqrt{G_P^2-G_{AP}^2}\;|\sin\theta|}$$

For $D>0$ and electrons flowing from L to R, $J_x$ is positive and $\mathbf m_R$ turns towards $\mathbf m_L$. Reversing the bias, or the sign of $D$, reverses the torque.

### Numbers

From the definition of TMR, $G_{AP}=G_P/(1+1)=0.500$ mS. Then

$$\sqrt{1.000^2-0.500^2}\ \text{mS}=0.8660\ \text{mS}.$$

With $\hbar/4e=1.6455\times10^{-16}$ J s/C and $\sin90^\circ=1$,

$$\left|\frac{d\tau}{dV}\right|=(1.6455\times10^{-16})(0.8660\times10^{-3})\ \text{J/V}=1.43\times10^{-19}\ \text{J/V}.$$

A joule per volt is a coulomb, so this is $0.89$ elementary charges, which is also its value in atomic units. At 10 mV the torque is $1.4\times10^{-21}$ J.

### Reading the result

Julliere's polarization $P$ is defined by $n_\pm\propto1\pm P$. With $G_0=G(90^\circ)$,

$$G_P=G_0(1+P^2),\qquad G_{AP}=G_0(1-P^2),\qquad \mathrm{TMR}=\frac{2P^2}{1-P^2}.$$

Solving the last relation gives $P^2=\mathrm{TMR}/(2+\mathrm{TMR})=1/3$, so $|P|=0.577$. Also $D=2PG_0$, so the torkance is $(\hbar/2e)PG_0\sin\theta$. At $90^\circ$, each tunnelling electron transfers to R, on average, in-plane angular momentum transverse to $\mathbf m_R$ equal to $0.577$ of $\hbar/2$.

In terms of TMR, the square root is $G_P\sqrt{1-(1+\mathrm{TMR})^{-2}}$. At fixed $G_P$ it grows as $\sqrt{2\,\mathrm{TMR}}$ for small TMR and saturates at $G_P$ for large TMR. The present junction already has 87 percent of the saturated torkance. The normalization matters: if "100 percent" meant $(G_P-G_{AP})/G_P=1$, then $G_{AP}$ would be zero and the answer would be $1.65\times10^{-19}$ J/V.

### A test by wave matching

The angular laws can be tested without putting factorization in by hand. A single channel through a thick barrier factorizes by itself, so this checks the derivation, not the validity of Julliere's picture for a real junction. Take free-electron layers with majority and minority wavevectors $0.55$ and $0.15$ bohr$^{-1}$, and a barrier 1 eV high and 3 nm thick with effective mass 0.4. Matching spinor waves at normal incidence gives the charge and spin currents directly. At 25, 60, 90 and 140 degrees they agree with the formulas for $G(\theta)$, both projections of $\mathbf J$, and $\tau$ to within one part in $10^5$.

For a 1 nm barrier, with the minority wavevector retuned to give 100 percent TMR, the torkance scaled to $G_P=1$ mS is $1.422\times10^{-19}$ J/V. This is 0.2 percent below the inferred value.

### Comparison with a real junction

The 1 nm barrier has rough effective parameters for a low-resistance CoFeB/MgO nanopillar. Summed over transverse momenta, the model needs a diameter of about 130 nm to give 1 mS, with a resistance-area product of about 13 ohm µm². Both are plausible for such devices. The free-electron layers do not represent the real bands, and $P$ should be read as an effective tunnelling polarization. The minority wavevector is a fitting parameter: it puts the minority band bottom only 0.20 eV below the Fermi level in the summed model (0.04 eV in the single-channel one), and the model numbers below depend on this. At 10 mV the barrier field is 0.1 MV/cm, about one hundredth of a rough breakdown field of 10 MV/cm. Switching pulses of a few tenths of a volt lie outside the zero-bias result.

Real barriers also contain defects and inelastic paths. Suppose that 0.10 mS of both measured conductances is unpolarized and transfers no net spin. The part that exerts torque is then $\sqrt{0.90^2-0.40^2}=0.806$ mS, which lowers the torkance by 7 percent. A 50 ohm series resistance included in the measured conductances acts the other way: the actual torque per terminal volt is 2 percent above the inferred one.

Full absorption is also uncertain in a thin layer. In the clean model, the transverse spin current carried by electrons incident from L still has 53 percent of its entry magnitude at a depth of 1.5 nm, and 6 percent at 20 nm. This magnitude includes the out-of-plane component; at entry that component is 0.74 of the in-plane one in size, and it is not simply the bias-driven part, because electrons incident from R carry an equal one through the barrier. The in-plane component alone oscillates rapidly with depth: it is about two thirds of its entry value at 1.4 nm, 34 percent at 1.5 nm and $-19$ percent at 1.6 nm. These values are for an unbounded layer without disorder. They do not give the torque on a 1.5 nm film, which also depends on the direction of the remaining spin and on reflection at the far face. They show only that absorption is incomplete at this depth in a clean parabolic-band model; real band structure and disorder change the dephasing length and are not included.

## Variation 1: unequal layers

**Question.** Keep $G_P$ and TMR, but let the layers have different positive polarizations $P_L$ and $P_R$. What can be inferred?

**Solution.** Now $G_{\sigma\sigma'}=\tfrac12G_0(1+\sigma P_L)(1+\sigma'P_R)$, so

$$G_{++}-G_{--}=G_0(P_L+P_R),\qquad G_{+-}-G_{-+}=G_0(P_L-P_R).$$

Put these into the bracket for $\mathbf J\cdot\mathbf m_L$, and reverse the second difference for $\mathbf J\cdot\mathbf m_R$. Using $\cos^2(\theta/2)+\sin^2(\theta/2)=1$ and $\cos^2(\theta/2)-\sin^2(\theta/2)=\cos\theta$,

$$\mathbf J\cdot\mathbf m_L=\frac{\hbar V}{2e}G_0(P_L+P_R\cos\theta),\qquad
\mathbf J\cdot\mathbf m_R=\frac{\hbar V}{2e}G_0(P_R+P_L\cos\theta).$$

In the torque on R the terms with $P_R$ cancel, leaving $P_L(1-\cos^2\theta)/\sin\theta$:

$$\tau_R=\frac{\hbar V}{2e}\,P_LG_0\sin\theta .$$

The polarization of the other layer sets the torque. Wave matching for a 3 nm barrier with $P_L=0.217$ and $P_R=0.458$ confirms this: at $90^\circ$ the torque on R, divided by $\hbar I/2e$, is $0.217$.

The magnetoresistance gives only the product, $P_LP_R=1/3$. Since neither polarization exceeds 1, $P_L$ may lie anywhere from $1/3$ to 1. With $G_0=0.750$ mS, the torkance on R at $90^\circ$ lies between $0.82\times10^{-19}$ and $2.47\times10^{-19}$ J/V. By mirror symmetry the torque on L has magnitude proportional to $P_R$, so the boxed formula gives the geometric mean of the two magnitudes.

## Variation 2: polarization that depends on momentum

**Question.** Identical layers conduct through many transverse momenta $q$. Factorization holds for each $q$, but $P$ varies with $q$. Is the inferred torkance too large or too small?

**Solution.** For each $q$ let $u_q=G_{P,q}-G_{AP,q}$ and $w_q=G_{P,q}+G_{AP,q}$. Neither is negative, and $|D_q|=\sqrt{u_qw_q}$. The Cauchy–Schwarz inequality gives

$$\Big|\sum_qD_q\Big|\le\sum_q\sqrt{u_qw_q}\le\sqrt{\sum_qu_q\sum_qw_q}=\sqrt{G_P^2-G_{AP}^2},$$

where the last expression contains the total conductances. The boxed formula is therefore an upper bound. It is reached when $u_q/w_q=P_q^2$ is the same for all conducting channels and $P_q$ has one sign.

In the 1 nm model, a minority wavevector of $0.1215$ bohr$^{-1}$ gives 100 percent total TMR. For larger $q$ no minority wave propagates, so those channels are fully polarized; at smaller $q$ both spins conduct. The actual torkance is 0.91 of the inferred one, or $1.30\times10^{-19}$ J/V. At 300 K, with the same wavevectors, thermal smearing of the electron occupations alone lowers TMR to about 96 percent; magnons and inelastic tunnelling, which lower it further in real junctions, are not included. The ratio is then 0.90, relative to the value inferred from the thermally averaged conductances.

The numerical output below lists these values and most of the other estimates.

## Values computed for the example and the checks

```
INPUTS AND INFERENCE
TMR = 100 percent
parallel conductance = 1.000 mS
antiparallel conductance = 0.500 mS
conductance at 90 degrees = 0.750 mS
polarisation squared = 0.3333, magnitude = 0.5774
sqrt(G_P^2 - G_AP^2) = 0.8660 mS
hbar/(4e) = 1.6455e-16 J s/C
torkance at 90 degrees = 1.4251e-19 J/V
same torkance = 0.8895 elementary charges
torque at 10 mV = 1.425e-21 J
WAVE-MATCHING MODEL
barrier = 1.0 eV, 1.0 nm, mass 0.4 electron masses
majority wavevector = 0.550 1/bohr
minority wavevector, one channel = 0.0566 1/bohr
torkance, one channel scaled to G_P = 1.4223e-19 J/V
one channel / inferred = 0.99804
minority wavevector, summed channels = 0.1215 1/bohr
area giving the stated G_P = 0.0130 um2
diameter of that area = 129 nm
parallel resistance-area product = 13.03 ohm um2
UNEQUAL ELECTRODES (thick-barrier test)
left polarisation = 0.2173, right = 0.4578
right-layer torque/charge ratio = 0.2173
NEGLECTED EFFECTS
summed channels: actual/inferred torque = 0.9092
summed-channel torkance = 1.296e-19 J/V
actual/inferred torque at 300 K = 0.8995
thermal change of G_P = 1.56 percent
thermal TMR = 96.5 percent
torque change across bias window = 1.60 percent
transverse spin current left at 1.5 nm = 0.534 of entry
transverse spin current left at 20 nm = 0.064 of entry
assumed unpolarised conductance = 0.10 mS
actual/inferred torque with it = 0.9309
assumed series resistance = 50 ohm
actual/inferred torque per terminal volt = 1.0215
barrier field at this bias = 0.10 MV/cm
rough breakdown field (input) = 10 MV/cm
field / breakdown field = 0.010
```
